\textbf{Question.} I keep reading that the path integral of an overdamped Langevin equation has a ``BRST symmetry'' and is even supersymmetric. Where do the ghosts and the superfield come from, and which identities follow from which charge? My case is a current-biased overdamped Nb junction. Its force is minus the derivative of a tilted washboard potential, so why should the fluctuation--dissipation theorem fail there?

\textbf{Answer.} There are two nilpotent charges. The first holds for any drift and expresses normalisation and causality. The second needs the Boltzmann density, which the tilt makes multivalued. The term that breaks it can be computed. In the steady state, with the force as observable, its equal-time value measures the Joule power.

\subsection*{1. Premises}

Let $x$ be an angle, followed continuously along each path, which obeys
\begin{equation}
\frac{dx}{d\tau}=\beta D\,[-U'(x)+f(\tau)]+\sqrt{2D}\,\zeta(\tau).
\end{equation}
Here $\beta=1/k_BT$, $D$ is constant, $f$ is a probe force and $\zeta$ is unit Gaussian white noise. The slope $U'$ is smooth and $2\pi$-periodic, but $U$ need not be periodic. With $t=D\tau$, $W=\beta U$, $F=-W'$ and $h=\beta f$,
\begin{equation}
\dot x=F(x)+h+\xi,\qquad \langle\xi(t)\xi(t')\rangle=2\delta(t-t').
\end{equation}
Paths run from $t_i$ to $t_f$. The starting point $x_i$ is drawn, independently of the noise, from a smooth, positive, normalised density $P$ on the circle. Path integrals are limits of a time lattice with the midpoint (Stratonovich) rule, so the chain rule holds. For an observable $A(t)\equiv A(x(t))$ the response is $\chi_A(t,t')=\delta\langle A(t)\rangle/\delta h(t')$ at $h=0$.

\subsection*{2. The Jacobian as a ghost integral}

For given noise and $x_i$ there is one solution, so
\begin{equation}
1=\int\mathcal Dx\;\delta[\dot x-F-h-\xi]\,\det M,\qquad M=\partial_t-F'(x(t)).
\end{equation}
On the lattice $M$ is triangular. Its determinant is proportional to $\exp(-\frac12\int F'dt)$, hence positive, and its inverse is retarded:
\begin{equation}\label{G}
G(t,t')=\Theta(t-t')\exp\int_{t'}^{t}F'(x(s))\,ds ,
\end{equation}
with $\Theta$ the step function.

Write the delta functional as an integral of $\exp[-\int\hat x(\dot x-F-h-\xi)\,dt]$ over imaginary $\hat x$, and $\det M$ as an integral of $\exp\int\bar cMc\,dt$ over Grassmann fields $c,\bar c$. The noise average turns $\exp\int\hat x\xi\,dt$ into $\exp\int\hat x^2dt$. The weight is then $\exp(-S_{\rm tot}+\int h\hat x\,dt)$, where $S_{\rm tot}=S-\ln P(x_i)$, $S=\int L\,dt$ and
\begin{equation}\label{L}
L=\hat x(\dot x-F-\hat x)-\bar c\,(\dot c-F'c).
\end{equation}
Each lattice step carries one $\hat x$, one $c$ and one $\bar c$. The end values $c(t_i)=0$ and $\bar c(t_f)=0$ lie outside this set and are neither integrated over nor transformed.

Differentiating with respect to $h$ gives $\chi_A=\langle A(t)\hat x(t')\rangle$; from here on $h=0$. At fixed path, the ghost integral replaces $\bar c(t')c(t)$ by $G(t,t')$.

Let $q$ be an odd derivation, acting from the left, that is linear in the fields and exchanges commuting with anticommuting ones. Its supertrace vanishes, so it preserves the measure. The integral of $q(e^{-S_{\rm tot}}O)$ is therefore zero, provided the integration of $x_i$ over one period leaves no boundary term. This is so if $qx_i=0$, or if $O$ is unchanged by a $2\pi$ shift of the whole path. Under either condition we obtain the Ward identity
\begin{equation}\label{ward}
\langle qO\rangle=\langle(qS_{\rm tot})\,O\rangle .
\end{equation}

\subsection*{3. The first charge}

Define the BRST charge by
\begin{equation}
Qx=c,\qquad Qc=0,\qquad Q\bar c=\hat x,\qquad Q\hat x=0 .
\end{equation}
Then $Q^2=0$, and the graded product rule gives
\begin{equation}
L=Q\,[\bar c\,(\dot x-F-\hat x)].
\end{equation}
Since also $Qx_i=c(t_i)=0$, we have $QS_{\rm tot}=0$ and $\langle QO\rangle=0$.

Normalise the measure so that $Z=\int e^{-S_{\rm tot}}$ equals 1 for free diffusion, and replace $F$ by $\lambda F$. Then $dZ/d\lambda=Z\langle Q\int\bar cF\,dt\rangle=0$. Together with the choices $O=\bar c(t')\hat x(t)$ and $O=\bar c(t')A(t)$, this yields
\begin{equation}\label{first}
Z=1,\qquad\langle\hat x(t)\hat x(t')\rangle=0,\qquad
\chi_A(t,t')=\langle A'(t)\,\bar c(t')c(t)\rangle .
\end{equation}
For $A=x$ the last identity says that the ghost propagator is the response. By \eqref{G} it vanishes for $t<t'$. No step used $W$, so with indices added the argument holds for any drift in several dimensions.

\subsection*{4. Superspace}

Introduce Grassmann coordinates $\theta,\bar\theta$, with left derivatives and $\int d\theta\,d\bar\theta\;\bar\theta\theta=1$, and the superfield
\begin{equation}
\Phi=x+\bar\theta c+\bar c\,\theta+\bar\theta\theta\,\hat x .
\end{equation}
Because $(\Phi-x)^2=-2\bar\theta\theta\,\bar cc$ and higher powers vanish, the $\bar\theta\theta$ component of $W(\Phi)$ is $W'\hat x-W''\bar cc$. These are the force terms of \eqref{L}. Next,
\begin{equation}
\partial_\theta\Phi=-\bar c-\bar\theta\hat x,\qquad
(\partial_{\bar\theta}-\theta\partial_t)\Phi=c+\theta(\hat x-\dot x)+\bar\theta\theta\,\dot c .
\end{equation}
The $\bar\theta\theta$ component of their product is $\hat x(\dot x-\hat x)-\bar c\dot c$, which is the rest of \eqref{L}. Hence
\begin{equation}
S=\int dt\,d\theta\,d\bar\theta\,\Big[\partial_\theta\Phi\,(\partial_{\bar\theta}-\theta\partial_t)\Phi+\beta U(\Phi)\Big].
\end{equation}
The first charge is a translation, $Q\Phi=\partial_{\bar\theta}\Phi$.

\subsection*{5. The second charge}

The operator $\partial_\theta+\bar\theta\partial_t$ also anticommutes with both derivatives in the kinetic term. Setting $\bar Q\Phi=-(\partial_\theta+\bar\theta\partial_t)\Phi$ and comparing components gives
\begin{equation}
\bar Qx=\bar c,\qquad\bar Q\bar c=0,\qquad\bar Qc=\dot x-\hat x,\qquad\bar Q\hat x=\dot{\bar c},
\end{equation}
so that $\bar Q^2=0$ and $Q\bar Q+\bar QQ=\partial_t$. Using $W'\dot x=dW/dt$,
\begin{equation}
\begin{aligned}
\bar Q\,[c(\hat x-W')]&=(\dot x-\hat x)(\hat x-W')-c\,(\dot{\bar c}-W''\bar c)\\
&=L-\frac{d}{dt}(W-\bar cc).
\end{aligned}
\end{equation}
This step uses a gradient force. With several coordinates, $\bar QL$ contains $\bar c_j(\partial_kF_j-\partial_jF_k)\hat x_k$ besides a total derivative and terms cubic in the ghosts, so a curl breaks the invariance at interior times.

In one dimension the end points remain to be examined. The product $\bar cc$ vanishes at both, so
\begin{equation}
S_{\rm tot}=\bar Q\int c(\hat x-W')\,dt+W(x(t_f))-W(x_i)-\ln P(x_i).
\end{equation}
Apply $\bar Q$ and use $\bar Qx(t_f)=\bar c(t_f)=0$:
\begin{equation}\label{break}
\bar QS_{\rm tot}=v(x_i)\,\bar c(t_i),\qquad v=F-\frac{P'}{P}.
\end{equation}
Thus $\bar Q$ is a symmetry if and only if $P\propto e^{-\beta U}$, which requires $U$ to be single-valued on the circle.

Now let $A$ be $2\pi$-periodic and put $O=A(t)c(t')$ in \eqref{ward}, with $t>t'>t_i$. The term $A'(t)\bar c(t)c(t')$ in $\bar QO$ averages to zero because $G(t',t)=0$. What remains is
\begin{equation}\label{second}
\langle A(t)\dot x(t')\rangle-\chi_A(t,t')=\langle A(t)\,v(x_i)\,G(t',t_i)\rangle .
\end{equation}
In equilibrium $v=0$, and in the original units this is the fluctuation--dissipation theorem for periodic $A$:
\begin{equation}
\frac{\delta\langle A(\tau)\rangle}{\delta f(\tau')}=\beta\,\frac{\partial}{\partial\tau'}\langle A(\tau)x(\tau')\rangle,\qquad\tau>\tau'.
\end{equation}

\subsection*{6. The partner operators}

A probability density obeys the Fokker--Planck equation $\partial_t\rho=-H_0\rho$. A density of paths carrying one ghost line has the extra weight $G(t,t_i)$. Since $\partial_tG=F'G$, it evolves with $H_1=H_0-F'$. Explicitly,
\begin{equation}
H_0=-\partial_x(\partial_x-F),\qquad H_1=-(\partial_x-F)\,\partial_x .
\end{equation}
It follows that $H_1(\partial_x-F)=(\partial_x-F)H_0$ and $H_0\partial_x=\partial_xH_1$. So $\partial_x-F$ maps periodic eigenfunctions of $H_0$ to those of $H_1$, and $-\partial_x$ maps them back. The round trip multiplies by the eigenvalue, so the maps are invertible when that is nonzero. The two operators therefore share all nonzero eigenvalues, with or without tilt.

Conjugation with $e^{W/2}$ replaces $\partial_x$ by $\partial_x-W'/2$. With the upper sign for $H_0$, and the factor $D$ restored,
\begin{equation}
\begin{aligned}
De^{W/2}H_{0,1}e^{-W/2}&=D\Big(\mp\partial_x+\frac{W'}2\Big)\Big(\pm\partial_x+\frac{W'}2\Big)=-D\partial_x^2+V_\mp,\\
V_\mp&=D\Big[\frac{(\beta U')^2}{4}\mp\frac{\beta U''}{2}\Big].
\end{aligned}
\end{equation}
These operators act on functions with $\psi(x+2\pi)=e^{[W(x+2\pi)-W(x)]/2}\psi(x)$. For periodic $U$ they are self-adjoint.

\subsection*{7. The driven steady state}

Let $P$ be stationary, so that the current $J=FP-P'=vP$ is constant. Dividing by $P$ and integrating gives $J\oint dx/P=\oint F\,dx$, so a tilt implies $J\neq0$.

On the right of \eqref{second}, the weighted density starts as $vP=J$ and evolves with $H_1$ until $t'$. But $H_1$ annihilates constants, so it still equals $vP$ at $t'$, however early $t_i$ is. For periodic $A$ the Markov property then gives
\begin{equation}\label{ness}
\langle A(t)\dot x(t')\rangle-\chi_A(t,t')=\langle A(t)\,v(x(t'))\rangle .
\end{equation}

Take $A=F$ and $t\to t'^+$, and call the two terms on the left $C$ and $\chi$. By \eqref{first} and \eqref{G}, $\chi=\langle F'\rangle$. The noise enters like $h$, so Gaussian integration by parts gives $\langle F(t)\xi(t')\rangle=2\chi_F$. Therefore
\begin{equation}\label{equal}
\chi=\langle F'\rangle,\qquad C=\langle F^2\rangle+2\langle F'\rangle,\qquad C-\chi=J\oint F\,dx ,
\end{equation}
where the last relation is \eqref{ness}.

\subsection*{8. Numbers for the junction}

Model the junction by a critical current $I_c$, a shunt resistance $R$ and zero capacitance. At bias current $I$ its phase obeys
\begin{equation}
\frac{\hbar}{2eR}\frac{dx}{d\tau}=I-I_c\sin x+I_N,\qquad
\langle I_N(\tau)I_N(\tau')\rangle=\frac{2k_BT}{R}\,\delta(\tau-\tau').
\end{equation}
Comparison with Section 1 gives $W=-g(\cos x+bx)$ and $F=g(b-\sin x)$, with
\begin{equation}
g=\frac{\hbar I_c}{2ek_BT},\qquad b=\frac{I}{I_c},\qquad D=\Big(\frac{2e}{\hbar}\Big)^2Rk_BT .
\end{equation}
The mean phase velocity is $\langle F\rangle=2\pi J$, so the mean voltage is $V_{\rm dc}=(\hbar/2e)\,2\pi JD$, and \eqref{equal} becomes
\begin{equation}\label{joule}
C-\chi=2\pi Jgb=\frac{IV_{\rm dc}}{k_BT\,D}.
\end{equation}

For $b>0$ the periodic solution of $FP-P'=J$ is
\begin{equation}
P(x)=\frac{J}{1-e^{-2\pi gb}}\int_0^{2\pi}e^{W(x+y)-W(x)}\,dy ,
\end{equation}
because $F-\partial_x$ acts on the integrand as $-\partial_y$. The exponent equals $2g\sin(x+y/2)\sin(y/2)-gby$, so integration over $x$ produces modified Bessel functions $\mathrm I_n$:
\begin{equation}
\begin{aligned}
N_n&=\int_0^{2\pi}e^{-gby+in(\pi-y)/2}\,\mathrm I_n\Big(2g\sin\frac y2\Big)\,dy,\\
2\pi J&=\frac{1-e^{-2\pi gb}}{N_0},\qquad\langle e^{inx}\rangle=\frac{N_n}{N_0}.
\end{aligned}
\end{equation}

Take the assumed parameters $I_c=500$~nA and $R=100\,\Omega$, at $T=4.2$~K and $I=400$~nA. The results belong to this model and are not properties of niobium. They are $g=2.84$, $b=0.80$, $D=53.5\,\mathrm{ns}^{-1}$ and
\begin{equation}
\langle\cos x\rangle=0.371,\qquad\langle\sin x\rangle=0.464,\qquad\langle\cos2x\rangle=-0.00367.
\end{equation}
The response and the correlation follow from these moments:
\begin{equation}
\begin{aligned}
\chi&=-g\langle\cos x\rangle=-1.054,\\
C&=g^2\Big[b^2-2b\langle\sin x\rangle+\frac{1-\langle\cos2x\rangle}{2}\Big]+2\chi=1.113.
\end{aligned}
\end{equation}
Separately, the current $J$ gives $V_{\rm dc}=16.8\,\mu\mathrm V$ and $IV_{\rm dc}=6.73$~pW. Hence $IV_{\rm dc}/(k_BTD)=2.167$, which equals $C-\chi$ as \eqref{joule} requires.

At zero bias $P\propto e^{g\cos x}$, the second symmetry holds, and $C=\chi=-g\,\mathrm I_1(g)/\mathrm I_0(g)=-2.262$. At the chosen bias the identities \eqref{first} and the pairing of eigenvalues survive, while $C$ and $\chi$ have opposite signs and differ by the Joule power in units of $k_BTD$.